# Thomson Capture by an Attractive Coulomb Trap and Its Inverse-Cube Temperature Law: verification in Python

```python
"""Thomson capture by an attractive Coulomb trap, potential energy -A/r.
Result under test: sigma = (4 pi/3) R^3 / l, proportional to T^-3 when the
energy-loss mean free path l is constant and much longer than R.
R = A/(1.5 kT) for one sudden loss (Thomson); R = A/kT for gradual loss.
A = e^2/(4 pi eps0 eps), m = carrier mass, K = kinetic energy,
D = deformation potential, rho = mass density, s = sound speed.
SI units inside; nm, meV, cm2 and K in the printed output.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, dblquad, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import gammainc, lambertw

pi, hbar, h, kB, q_e = np.pi, const.hbar, const.h, const.k, const.e
meV, nm = 1e-3 * q_e, 1e-9

# Round model parameters, rough regime of lightly doped silicon
T = 50.0
eps_r, mass_ratio = 12.0, 0.3
D_eV, rho, s = 9.0, 2300.0, 9000.0
m, D = mass_ratio * const.m_e, D_eV * q_e
kT = kB * T
A = q_e**2 / (4 * pi * const.epsilon_0 * eps_r)
rydberg = m * A**2 / (2 * hbar**2)
bohr = hbar**2 / (m * A)
loss_path = pi * hbar**4 * rho / (2 * m**3 * D**2)
r_c, r_T = A / kT, A / (1.5 * kT)


def mean_speed(temp):
    return np.sqrt(8 * kB * temp / (pi * m))


def thin_sigma(radius, path):
    return 4 * pi * radius**3 / (3 * path)


# Sudden loss on straight chords: quadrature over impact parameter
def chord_sigma(radius, path):
    def ring(b):
        chord = 2 * np.sqrt(max(radius**2 - b**2, 0.0))
        return -2 * pi * b * np.expm1(-chord / path)
    return quad(ring, 0, radius, epsabs=0, epsrel=1e-9, limit=200)[0]


def closed_sigma(radius, path):
    x = 2 * radius / path
    return pi * radius**2 * (1 - 2 * (1 - (1 + x) * np.exp(-x)) / x**2)


for ratio in (0.05, 1.0, 20.0):
    assert abs(chord_sigma(ratio, 1) / closed_sigma(ratio, 1) - 1) < 1e-6
first_order = chord_sigma(0.01, 1) / thin_sigma(0.01, 1)
assert abs(first_order - (1 - 0.75 * 0.01)) < 1e-4


def temperature_power(ratio):
    # the radius varies as 1/T at fixed loss path
    up, down = chord_sigma(ratio / 1.01, 1), chord_sigma(ratio * 1.01, 1)
    return np.log(up / down) / (2 * np.log(1.01))


powers = {ratio: temperature_power(ratio) for ratio in (0.001, 1.0, 100.0)}
assert abs(powers[0.001] + 3) < 0.002
assert abs(powers[100.0] + 2) < 0.002


# Bent orbits: Newtonian trajectories in units A = m = kT = 1
def orbit_length(b, energy, radius):
    speed = np.sqrt(2 * (energy + 1 / radius))
    tangential = b * np.sqrt(2 * energy) / radius
    radial = np.sqrt(speed**2 - tangential**2)

    def motion(t, y):
        r3 = np.hypot(y[0], y[1])**3
        return [y[2], y[3], -y[0] / r3, -y[1] / r3, np.hypot(y[2], y[3])]

    def leaves(t, y):
        return np.hypot(y[0], y[1]) - radius
    leaves.terminal, leaves.direction = True, 1
    run = solve_ivp(motion, (0, 50), [radius, 0, -radial, tangential, 0],
                    method="DOP853", rtol=1e-8, atol=1e-10,
                    events=leaves, max_step=0.05 * radius / speed)
    assert run.status == 1
    return run.y_events[0][0][4]


radius_unit = 2 / 3
nodes, weights = np.polynomial.legendre.leggauss(16)
energies, energy_weights = np.polynomial.laguerre.laggauss(3)
bending = 0.0
for energy, e_weight in zip(energies, energy_weights):
    b2_max = radius_unit**2 * (1 + 1 / (radius_unit * energy))
    swept = 0.0
    for node, weight in zip(nodes, weights):
        b2 = b2_max * (node + 1) / 2
        swept += weight * orbit_length(np.sqrt(b2), energy, radius_unit)
    swept *= pi * b2_max / 2
    bending += e_weight * energy * swept / (4 * pi * radius_unit**3 / 3)
assert abs(bending / 3.25 - 1) < 5e-3  # error of 16-point b quadrature


# Energy loss from the golden rule, integrated over final directions
def golden_loss_path(K, sound):
    k = np.sqrt(2 * m * K) / hbar
    alpha = 2 * m * sound / (hbar * k)
    cosines, c_weights = np.polynomial.legendre.leggauss(64)
    total = 0.0
    for c, weight in zip(cosines, c_weights):
        def balance(y):
            return y * y - 1 + alpha * np.sqrt(1 + y * y - 2 * y * c)
        y = brentq(balance, 0, 1, xtol=1e-14)
        transfer = np.sqrt(1 + y * y - 2 * y * c)
        slope = hbar**2 * k / (2 * m) * (2 * y + alpha * (y - c) / transfer)
        total += weight * (y * k)**2 * (transfer * k)**2 / slope
    power = hbar * D**2 / (4 * pi * rho) * total
    return K * (hbar * k / m) / power


for K in (2 * kT, 8 * kT):  # slow-sound limit, two energies
    assert abs(golden_loss_path(K, s / 100) / loss_path - 1) < 0.01
finite_sound = golden_loss_path(2 * kT, s) / loss_path

# Momentum mean free path with Bose occupation, elastic final states
momentum_path = 2 * m * s**2 / kT * loss_path
k_th = np.sqrt(4 * m * kT) / hbar


def scattering(c):
    q = k_th * np.sqrt(2 * (1 - c))
    bose = 1 / np.expm1(hbar * s * q / kT)
    return D**2 * q * (2 * bose + 1) / (4 * pi * rho * s)


rate = m * k_th / hbar**2 * quad(scattering, -1, 1 - 1e-12)[0]
assert abs(hbar * k_th / m / rate / momentum_path - 1) < 0.05

# Bound ladder: Kepler-orbit average of K*v and hydrogen level count
orbit_average = dblquad(
    lambda eta, u: 2 * u / pi * (1 + np.sqrt(1 - u*u) * np.cos(eta))**1.5
    / np.sqrt(1 - np.sqrt(1 - u*u) * np.cos(eta)),
    1e-5, 1, 0, pi, epsabs=1e-6, epsrel=1e-6)[0]


def loss_coefficient(depth):
    level = np.sqrt(rydberg / depth)
    state_density = h**3 * level**3 / (2 * depth)
    mean_Kv = depth * np.sqrt(2 * depth / m) * orbit_average
    return state_density * mean_Kv / loss_path


B_formula = 8 * pi * m * 4 * pi * A**3 / (3 * kT * loss_path)
assert abs(loss_coefficient(kT) / B_formula - 1) < 1e-3


def ladder_sigma(temp, quantum_over_kT):
    # emission ~ N+1, absorption ~ N between neighbouring rungs
    thermal, x = kB * temp, quantum_over_kT
    count = int(25 / x)
    B = loss_coefficient((np.arange(count) + 0.5) * x * thermal)
    b = B / B[0]
    N = 1 / np.expm1(x)
    bands = np.zeros((3, count - 1))
    bands[0, 1:] = b[1:-1] * N
    bands[1] = -b[:-1] * N - b[1:] * (N + 1)
    bands[2, :-1] = b[1:-1] * (N + 1)
    source = np.zeros(count - 1)
    source[0] = -b[0] * (N + 1)
    filling = solve_banded((1, 1), bands, source)
    current = B[0] * ((N + 1) - N * filling[0])
    free = (2 * pi * m * thermal)**-1.5
    return current * free / mean_speed(temp)


sigma_sudden = thin_sigma(r_T, loss_path)
sigma_gradual = thin_sigma(r_c, loss_path)
ladder = ladder_sigma(T, 0.02)
assert abs(ladder / sigma_gradual - 1) < 2e-3
# rungs are a fixed fraction of kT, so this power follows from scaling alone
ladder_power = np.log(ladder_sigma(2 * T, 0.02) / ladder) / np.log(2)
assert abs(ladder_power + 3) < 1e-3

# Sizes of neglected effects, estimated on classical orbits.
# The rung factor leaves out the discrete hydrogenic levels, which limit
# one-phonon longitudinal acoustic capture into the ground level to about
# 0.11 of sigma_gradual at 50 K.
phonon_max = 2 * hbar * s * k_th
quantum_effect = ladder_sigma(T, phonon_max / kT) / sigma_gradual
x_ryd = rydberg / kT
ladder_depth = 1 - (1 + x_ryd) * np.exp(-x_ryd)
inside_bohr = 1 - (1 - 2 * kT * bohr / A)**3
optical_energy, optical_path = 60 * meV, 100 * nm


def optical_ratio(temp):
    # one optical phonon takes a free carrier to a bound energy between -Ry
    # and -kT, treated as a classical continuum rather than discrete levels
    thermal = kB * temp

    def part(E_meV):
        E = E_meV * meV
        R = A / (optical_energy - E)
        swept = 4 * pi * R**3 / 3 * (1 + 1.5 * A / (R * E))
        return E / thermal**2 * np.exp(-E / thermal) * swept * meV
    low = (optical_energy - rydberg) / meV
    high = (optical_energy - thermal) / meV
    sigma_op = quad(part, low, high)[0] / optical_path
    return sigma_op / thin_sigma(A / thermal, loss_path)


mobile, centres = 1e19, 1e20  # per m3
debye = np.sqrt(const.epsilon_0 * eps_r * kT / (q_e**2 * mobile))
screened = (debye * lambertw(r_T / debye).real / r_T)**3
half_spacing = 0.554 * centres**(-1 / 3)
field, mobility = 1e3, 2.0  # V/m, m2/Vs
lowering = 2 * np.sqrt(A * q_e * field)
field_limit = kT**2 / (A * q_e)
heating = q_e * mobility * field**2 / (kT * mean_speed(T) / loss_path)
m_long, m_trans = 0.9, 0.2
m_dos = (m_long * m_trans**2)**(1 / 3)
m_cond = 3 / (1 / m_long + 2 / m_trans)
band_states = 2 * 6 * (2 * pi * m * kT / h**2)**1.5
coefficient = sigma_gradual * mean_speed(T)

print(f"temperature {T:.0f} K, kT = {kT/meV:.3f} meV")
print(f"permittivity {eps_r:.0f}, mass {mass_ratio} electron masses")
print(f"deformation potential {D_eV:.0f} eV, density {rho:.0f} kg/m3")
print(f"sound speed {s/1000:.0f} km/s")
print(f"Coulomb constant A = {A/meV/nm:.1f} meV nm")
print(f"energy-loss mean free path = {loss_path/nm:.0f} nm")
print(f"momentum mean free path = {momentum_path/nm:.0f} nm")
print(f"Thomson radius A/(1.5 kT) = {r_T/nm:.2f} nm")
print(f"thermal Coulomb radius A/kT = {r_c/nm:.2f} nm")
print(f"Maxwell bound fraction at Thomson radius = {gammainc(1.5,1.5):.3f}")
print(f"sigma, sudden loss, straight paths = {sigma_sudden*1e4:.3e} cm2")
print(f"sigma, sudden loss, bent = {bending*sigma_sudden*1e4:.3e} cm2")
print(f"sigma, gradual loss = {sigma_gradual*1e4:.3e} cm2")
print(f"sigma, gradual loss = {sigma_gradual/nm**2:.2f} nm2")
print(f"sigma, numerical phonon ladder = {ladder*1e4:.3e} cm2")
print(f"bent-orbit factor from trajectories = {bending:.4f}")
print(f"ladder temperature power, by scaling of rungs = {ladder_power:.4f}")
for ratio, power in powers.items():
    print(f"temperature power at r_T/l = {ratio:g}: {power:.3f}")
for temp in (40, 50, 60, 77):
    value = thin_sigma(A / (kB * temp), loss_path)
    print(f"gradual-loss sigma at {temp} K = {value*1e4:.3e} cm2")
print(f"mean thermal speed = {mean_speed(T)*100:.3e} cm/s")
print(f"capture coefficient = {coefficient*1e6:.3e} cm3/s")
print(f"charged-trap density = {centres*1e-6:.1e} cm-3")
print(f"free-carrier capture time = {1e9/(centres*coefficient):.1f} ns")
print(f"hydrogenic binding = {rydberg/meV:.1f} meV = {x_ryd:.2f} kT")
print(f"hydrogenic binding / kT at 300 K = {rydberg/(kB*300):.2f}")
print(f"Bohr radius = {bohr/nm:.2f} nm")
print(f"loss share inside Bohr radius at depth 2kT = {inside_bohr:.2f}")
print(f"ladder resistance share above ground level = {ladder_depth:.3f}")
print(f"largest phonon at K=2kT, elastic limit = {phonon_max/meV:.2f} meV")
print(f"classical-ladder sigma factor, rungs of that size = {quantum_effect:.3f}")
print(f"loss-path factor, finite sound speed, K=2kT = {finite_sound:.2f}")
print(f"optical phonon {optical_energy/meV:.0f} meV, "
      f"emission path {optical_path/nm:.0f} nm")
for temp in (50, 77):
    print(f"classical optical / acoustic sigma at {temp} K = {optical_ratio(temp):.3f}")
print(f"mobile density = {mobile*1e-6:.1e} cm-3")
print(f"Debye length = {debye/nm:.0f} nm, Thomson sigma factor = {screened:.3f}")
print(f"mean distance to nearest other trap = {half_spacing/nm:.0f} nm")
print(f"body field = {field*1e-8:.1e} MV/cm")
print(f"field lowering of barrier = {lowering/meV:.2f} meV")
print(f"field with saddle at A/kT = {field_limit*1e-8:.2e} MV/cm")
print(f"mobility = {mobility*1e4:.0f} cm2/Vs")
print(f"field heating / (kT * mean speed / loss path) = {heating:.3f}")
print(f"masses along/across valley = {m_long}, {m_trans} electron masses")
print(f"density-of-states mass {m_dos:.3f}, conductivity mass {m_cond:.3f}")
print(f"sigma ratio between these two masses = {(m_dos/m_cond)**3:.2f}")
print(f"mobile density / band density = {mobile/band_states:.1e}")
print("checks complete")
```

Printed output:

```
temperature 50 K, kT = 4.309 meV
permittivity 12, mass 0.3 electron masses
deformation potential 9 eV, density 2300 kg/m3
sound speed 9 km/s
Coulomb constant A = 120.0 meV nm
energy-loss mean free path = 10530 nm
momentum mean free path = 675 nm
Thomson radius A/(1.5 kT) = 18.57 nm
thermal Coulomb radius A/kT = 27.85 nm
Maxwell bound fraction at Thomson radius = 0.608
sigma, sudden loss, straight paths = 2.546e-14 cm2
sigma, sudden loss, bent = 8.275e-14 cm2
sigma, gradual loss = 8.593e-14 cm2
sigma, gradual loss = 8.59 nm2
sigma, numerical phonon ladder = 8.593e-14 cm2
bent-orbit factor from trajectories = 3.2501
ladder temperature power, by scaling of rungs = -3.0000
temperature power at r_T/l = 0.001: -2.999
temperature power at r_T/l = 1: -2.460
temperature power at r_T/l = 100: -2.000
gradual-loss sigma at 40 K = 1.678e-13 cm2
gradual-loss sigma at 50 K = 8.593e-14 cm2
gradual-loss sigma at 60 K = 4.973e-14 cm2
gradual-loss sigma at 77 K = 2.353e-14 cm2
mean thermal speed = 8.020e+06 cm/s
capture coefficient = 6.892e-07 cm3/s
charged-trap density = 1.0e+14 cm-3
free-carrier capture time = 14.5 ns
hydrogenic binding = 28.3 meV = 6.58 kT
hydrogenic binding / kT at 300 K = 1.10
Bohr radius = 2.12 nm
loss share inside Bohr radius at depth 2kT = 0.39
ladder resistance share above ground level = 0.989
largest phonon at K=2kT, elastic limit = 3.09 meV
classical-ladder sigma factor, rungs of that size = 0.959
loss-path factor, finite sound speed, K=2kT = 1.46
optical phonon 60 meV, emission path 100 nm
classical optical / acoustic sigma at 50 K = 0.010
classical optical / acoustic sigma at 77 K = 0.420
mobile density = 1.0e+13 cm-3
Debye length = 535 nm, Thomson sigma factor = 0.904
mean distance to nearest other trap = 119 nm
body field = 1.0e-05 MV/cm
field lowering of barrier = 0.69 meV
field with saddle at A/kT = 1.55e-03 MV/cm
mobility = 20000 cm2/Vs
field heating / (kT * mean speed / loss path) = 0.061
masses along/across valley = 0.9, 0.2 electron masses
density-of-states mass 0.330, conductivity mass 0.270
sigma ratio between these two masses = 1.83
mobile density / band density = 5.9e-06
checks complete
```
